# Finite averaging length in the short-distance law for edge differences

## The law and the assumption

Let $x(y)$ be the displacement of a resist edge from its mean line at position $y$ along the line. The edge is taken as statistically stationary, with zero mean and variance $\sigma^2$. Its two-sided power spectral density in the spatial frequency $f$ is

$$P(f)=P_0\left[1+(2\pi f\xi)^2\right]^{-(H+1/2)},\qquad \sigma^2=\int_{-\infty}^{\infty}P(f)\,df,\qquad 0<H<1,$$

where $\xi$ is the correlation length and $H$ the roughness exponent. The height-difference function is $G(r)=\langle[x(y+r)-x(y)]^2\rangle$. For $r\ll\xi$ it follows the power law

$$S(r)=2\sigma^2A_H\left(\frac{r}{2\xi}\right)^{2H},\qquad A_H=\frac{\Gamma(1-H)}{\Gamma(1+H)},\tag{1}$$

and for $r\gg\xi$ it tends to $2\sigma^2$.

Equation (1) assumes that $x(y)$ is known at a point. Suppose instead that each recorded position is the mean of the edge over a length $w$ along the line:

$$x_w(y)=\frac1w\int_{-w/2}^{w/2}x(y+u)\,du .$$

The height-difference function of $x_w$ is called $G_w(r)$. Its departure from $S(r)$ is derived below for $w\ll r\ll\xi$.

## Where the assumption enters

Expanding the square in $G(r)$ and using the spectrum gives

$$G(r)=4\int_0^\infty P(f)\,[1-\cos(2\pi fr)]\,df .\tag{2}$$

The assumption enters here, because the true spectrum $P(f)$ is used at every frequency. The normalisation integral fixes

$$P_0=2\sqrt\pi\,\xi\sigma^2\,\frac{\Gamma(H+\tfrac12)}{\Gamma(H)} .$$

With $q=2\pi fr$, the bracket in $P$ becomes $[1+(q\xi/r)^2]^{-(H+1/2)}$. This factor is bounded by $(r/\xi)^{2H+1}q^{-(2H+1)}$ and approaches that bound at fixed $q$ as $r/\xi\to0$. Since $(1-\cos q)\,q^{-2H-1}$ is integrable for $0<H<1$, dominated convergence allows the limit to be taken under the integral:

$$G(r)\to\frac{2P_0}{\pi r}\left(\frac r\xi\right)^{2H+1}\int_0^\infty\frac{1-\cos q}{q^{2H+1}}\,dq,\qquad
\int_0^\infty\frac{1-\cos q}{q^{2H+1}}\,dq=\frac{\pi}{2\,\Gamma(2H+1)\sin\pi H}.$$

The duplication and reflection formulas of the gamma function turn this into (1).

Averaging over $w$ multiplies $P(f)$ in (2) by $[\sin(\pi fw)/(\pi fw)]^2$. Expanding this filter to order $w^2$ under the integral fails: the weight $f^2$ times the tail $f^{-2H-1}$ gives $f^{1-2H}$, whose integral diverges at high frequency for $H<1$. The first correction therefore has to be found without that expansion.

## The first correction

Let $R(r)=\langle x(y+r)x(y)\rangle$ be the autocovariance, so that $G(r)=2[R(0)-R(r)]$. The autocovariance of $x_w$ is the mean of $R(r+s)$, where $s$ is the difference of two independent positions, each uniform in a window of length $w$. The density of $s$ is triangular:

$$T(s)=\frac1w\left(1-\frac{|s|}{w}\right),\qquad |s|\le w .$$

Writing $\langle\cdot\rangle_s$ for the mean over this density gives

$$G_w(r)=\langle G(r+s)\rangle_s-\langle G(s)\rangle_s .\tag{3}$$

The second term does not depend on $r$. It equals $2(\sigma^2-\sigma_w^2)$, where $\sigma_w^2$ is the variance of $x_w$. Averaging thus subtracts the same constant at every separation, and the plateau at large $r$ becomes $2\sigma_w^2$.

In the power-law range, $G(s)$ is proportional to $|s|^{2H}$. The constant requires the moment

$$\langle|s|^{2H}\rangle_s=\frac2w\int_0^w\left(1-\frac sw\right)s^{2H}\,ds=a_H\,w^{2H},\qquad a_H=\frac{1}{(2H+1)(H+1)} .$$

The first term of (3) follows from a Taylor expansion about $r$, with $\langle s\rangle_s=0$ and $\langle s^2\rangle_s=w^2/6$:

$$\langle|r+s|^{2H}\rangle_s=r^{2H}\left[1+\frac{H(2H-1)}{6}\,\frac{w^2}{r^2}+\dots\right].$$

Because $2H<2$, the subtracted constant supplies the leading correction:

$$\boxed{\;\frac{G_w(r)}{S(r)}=1-\frac{1}{(2H+1)(H+1)}\left(\frac wr\right)^{2H}+O\!\left(\frac{w^2}{r^2}\right),\qquad w\ll r\ll\xi\;}\tag{4}$$

For the pure power law and $r\ge w$, both means in (3) can be integrated in closed form. With $v=w/r$,

$$\frac{G_w}{S}=\frac{(1+v)^{2H+2}+(1-v)^{2H+2}-2-2v^{2H+2}}{(2H+1)(2H+2)\,v^2} .\tag{5}$$

The shape of the window enters the leading term through $\langle|s|^{2H}\rangle_s$. For a Gaussian window of standard deviation $\ell$, the difference $s$ is normal with variance $2\ell^2$, and the moment is $(2\ell)^{2H}\,\Gamma(H+\tfrac12)/\sqrt\pi$. A Gaussian with the variance of the box, $\ell^2=w^2/12$, replaces $a_H$ by $3^{-H}\,\Gamma(H+\tfrac12)/\sqrt\pi$.

## The competing term from the correlation length

The size of (4) can be judged against the other departure from (1), which comes from finite $r/\xi$. Basset's integral gives the autocovariance for all $r$:

$$R(r)=\sigma^2\,\frac{2^{1-H}}{\Gamma(H)}\left(\frac r\xi\right)^HK_H\!\left(\frac r\xi\right),$$

where $K_H$ is the modified Bessel function of the second kind. With $\zeta=r/2\xi$, its series at small argument yields

$$\frac{G(r)}{2\sigma^2}=A_H\zeta^{2H}-\frac{\zeta^2}{1-H}+\frac{A_H\,\zeta^{2H+2}}{1+H}+\dots$$

The term in $\zeta^2$ passes through (3) unchanged, because $\langle(r+s)^2-s^2\rangle_s=r^2$. The two leading corrections therefore add:

$$\frac{G_w(r)}{S(r)}\simeq1-a_H\left(\frac wr\right)^{2H}-b_H\left(\frac r{2\xi}\right)^{2-2H},\qquad b_H=\frac{\Gamma(1+H)}{(1-H)\,\Gamma(1-H)} .\tag{6}$$

Both lower $G_w$. The first falls with $r$ and the second grows. Setting the derivative of their sum to zero gives the separation at which the total deficit is smallest:

$$r_*=\sqrt{\frac{H\,a_H}{(1-H)\,b_H}}\;w^{H}\,(2\xi)^{1-H} .\tag{7}$$

## Size for an electron-beam-exposed PMMA edge

The edge of a poly(methyl methacrylate) (PMMA) resist exposed by an electron beam is represented by a model with $H$ = 0.4. The other parameters are assumed: $\sigma$ = 2 nm, $\xi$ = 100 nm and $w$ = 2 nm. The numbers below belong to this model.

The coefficients are $A_H$ = 1.68, $a_H$ = 0.397 and $b_H$ = 0.993. At $r$ = 10 nm the point law (1) predicts a mean squared difference of 1.22 nm². Averaging subtracts 0.134 nm², so the first correction in (4) is −11.0 %. The closed form (5) gives −11.0 %. The Gaussian window of equal variance has the coefficient 0.389 in place of 0.397, and its first correction is −10.7 %.

The same subtraction lowers the variance by 1.67 %. A small change in $\sigma^2$ thus accompanies a larger relative change in the short-distance law, since the constant is compared with $2\sigma^2$ in one case and with $S(r)$ in the other.

The table lists the two terms of (6) and the deficit $1-G_w/S$ obtained by inserting the full Bessel-function form of $G$ into (3).

| $r$ (nm) | Averaging term (%) | Correlation-length term (%) | Full deficit (%) |
|---:|---:|---:|---:|
| 5 | 19.1 | 1.19 | 20.4 |
| 10 | 11.0 | 2.73 | 13.6 |
| 20 | 6.29 | 6.27 | 11.9 |
| 40 | 3.61 | 14.4 | 15.3 |

At 10 nm the averaging term is the larger of the two. Equation (7) places the smallest two-term deficit at $r_*$ = 16.4 nm, where it amounts to 12.3 %. The full calculation at this separation gives 11.9 %. Moving to larger $r$ therefore does not remove the discrepancy in this model: the averaging error is exchanged for the error of the condition $r\ll\xi$.

## Consequence for the exponent

An exponent read from the local slope is $H_{\rm loc}=\tfrac12\,d\ln G_w/d\ln r$. Writing $\epsilon_w$ and $\epsilon_\xi$ for the two positive terms subtracted in (6), differentiation gives

$$H_{\rm loc}=H+\frac{H\epsilon_w-(1-H)\epsilon_\xi}{1-\epsilon_w-\epsilon_\xi} .\tag{8}$$

Averaging steepens the curve and the finite correlation length flattens it. At $r$ = 10 nm, (8) gives $H_{\rm loc}$ = 0.432, and the slope of the full function gives 0.434, against the input value 0.4.

The numerator of (8) vanishes at $r_*$, the point at which the total deficit is stationary. Within the two-term form, the local slope there returns the true $H$, while the amplitude is still low by the deficit stated above. A correct slope is therefore no proof that the amplitude obeys (1).

The weak power in (4) also sets the averaging length needed for a chosen tolerance $\epsilon$ on the averaging term:

$$w=r\left(\frac{\epsilon}{a_H}\right)^{1/(2H)} .$$

Halving $w$ divides the correction by $2^{2H}$, which is 1.74 here. For a tolerance of 1 % at $r$ = 10 nm, the model requires $w$ = 0.100 nm.